# Composing two 9j symbols: problems with solutions

**Conventions.** Four commuting angular momenta have quantum numbers $j_1,\dots,j_4$, and $[J]=2J+1$. Clebsch–Gordan coefficients are real and follow the Condon–Shortley convention, in which $\langle j_a\,j_a;\,j_b\,(J-j_a)|J\,J\rangle>0$. The state

$$|(j_aj_b)J_{ab},(j_cj_d)J_{cd};JM\rangle$$

is formed by coupling $j_a$ with $j_b$, then $j_c$ with $j_d$, then $J_{ab}$ with $J_{cd}$, in the order written. Single-momentum states are identified by their labels, so the order in which the factors of a product are written carries no sign. The 9j symbol is defined by

$$\langle(j_1j_2)J_{12},(j_3j_4)J_{34};JM|(j_1j_3)J_{13},(j_2j_4)J_{24};JM\rangle=\sqrt{[J_{12}][J_{34}][J_{13}][J_{24}]}\begin{Bmatrix}j_1&j_2&J_{12}\\j_3&j_4&J_{34}\\J_{13}&J_{24}&J\end{Bmatrix}.$$

Its rows and columns must satisfy the triangle conditions, and it is set to zero otherwise.

## Problem 1. Two properties of the overlaps

(a) Find the effect of exchanging the two momenta of a pair. (b) Show that the overlap in the definition does not depend on $M$.

**Solution.** (a) The Clebsch–Gordan coefficients obey

$$\langle j_am_a;j_bm_b|JM\rangle=(-1)^{j_a+j_b-J}\langle j_bm_b;j_am_a|JM\rangle .$$

Therefore

$$|(j_aj_b)J_{ab}\rangle=(-1)^{j_a+j_b-J_{ab}}|(j_bj_a)J_{ab}\rangle .$$

The exponent is an integer by the triangle condition, so its sign may be reversed freely.

(b) Let $|\alpha JM\rangle$ and $|\beta JM\rangle$ belong to two coupling schemes. In units of $\hbar$, the total ladder operators give

$$J_+J_-|\beta JM\rangle=[J(J+1)-M(M-1)]\,|\beta JM\rangle=(J+M)(J-M+1)|\beta JM\rangle .$$

For $M>-J$ both states are lowered with the same normalisation $\sqrt{(J+M)(J-M+1)}$. Hence

$$\langle\alpha J,M-1|\beta J,M-1\rangle=\frac{\langle\alpha JM|J_+J_-|\beta JM\rangle}{(J+M)(J-M+1)}=\langle\alpha JM|\beta JM\rangle .$$

The label $M$ can be dropped from the overlaps, and they may be evaluated at $M=J$.

## Problem 2. Overlaps between the three pairings

Let $A$, $B$ and $C$ denote the coupled states

- $A$: $(j_1j_2)J_{12},(j_3j_4)J_{34}$
- $B$: $(j_1j_3)J_{13},(j_2j_4)J_{24}$
- $C$: $(j_1j_4)J_{14},(j_2j_3)J_{23}$

all with the same total $J$. Express the three overlaps by 9j symbols.

**Solution.** The overlap $\langle A|B\rangle$ is the definition itself.

For $\langle A|C\rangle$ the definition applies with $j_3$ and $j_4$ interchanged, which requires the pair $(j_4j_3)$ in $A$. One exchange gives

$$\langle A|C\rangle=(-1)^{n_{34}}\sqrt{[J_{12}][J_{34}][J_{14}][J_{23}]}\begin{Bmatrix}j_1&j_2&J_{12}\\j_4&j_3&J_{34}\\J_{14}&J_{23}&J\end{Bmatrix},\qquad n_{34}=j_3+j_4-J_{34}.$$

For $\langle B|C\rangle$ the definition needs the pairs $(j_1j_3),(j_4j_2)$ on the left and $(j_1j_4),(j_3j_2)$ on the right. Two exchanges give

$$\langle B|C\rangle=(-1)^{n_{24}+n_{23}}\sqrt{[J_{13}][J_{24}][J_{14}][J_{23}]}\begin{Bmatrix}j_1&j_3&J_{13}\\j_4&j_2&J_{24}\\J_{14}&J_{23}&J\end{Bmatrix},$$

with $n_{24}=j_2+j_4-J_{24}$ and $n_{23}=j_2+j_3-J_{23}$.

## Problem 3. Inserting the middle pairing

Relate the three overlaps by completeness.

**Solution.** For fixed $j_1,\dots,j_4$, $J$ and $M$, the states $B$ with all allowed $J_{13},J_{24}$ form an orthonormal basis of the subspace with that $J$ and $M$. The states $A$ and $C$ lie in the same subspace, so

$$\langle A|C\rangle=\sum_{J_{13},J_{24}}\langle A|B\rangle\langle B|C\rangle .$$

Insert the results of Problem 2. The factor $\sqrt{[J_{12}][J_{34}][J_{14}][J_{23}]}$ occurs on both sides and cancels. The remaining square roots combine to $[J_{13}][J_{24}]$:

$$(-1)^{n_{34}}\begin{Bmatrix}j_1&j_2&J_{12}\\j_4&j_3&J_{34}\\J_{14}&J_{23}&J\end{Bmatrix}=\sum_{J_{13},J_{24}}(-1)^{n_{24}+n_{23}}[J_{13}][J_{24}]\begin{Bmatrix}j_1&j_2&J_{12}\\j_3&j_4&J_{34}\\J_{13}&J_{24}&J\end{Bmatrix}\begin{Bmatrix}j_1&j_3&J_{13}\\j_4&j_2&J_{24}\\J_{14}&J_{23}&J\end{Bmatrix}.$$

## Problem 4. The composition sum rule

Collect the phases into one factor.

**Solution.** Multiplication by $(-1)^{n_{34}}$ puts the phase $(-1)^{n_{24}+n_{23}+n_{34}}$ under the sum. From the definitions of the three integers,

$$2j_2+J_{24}+J_{23}-J_{34}=4j_2-n_{24}-n_{23}+n_{34}.$$

Since $4j_2$ is even, both exponents have the same parity. The result is

$$\boxed{\sum_{J_{13},J_{24}}(-1)^{2j_2+J_{24}+J_{23}-J_{34}}[J_{13}][J_{24}]\begin{Bmatrix}j_1&j_2&J_{12}\\j_3&j_4&J_{34}\\J_{13}&J_{24}&J\end{Bmatrix}\begin{Bmatrix}j_1&j_3&J_{13}\\j_4&j_2&J_{24}\\J_{14}&J_{23}&J\end{Bmatrix}=\begin{Bmatrix}j_1&j_2&J_{12}\\j_4&j_3&J_{34}\\J_{14}&J_{23}&J\end{Bmatrix}}$$

It holds for integer and half-integer $j_i$, provided that the fixed quantum numbers satisfy the triangle conditions of the states $A$ and $C$.

## Problem 5. Four equal momenta with total $J=4j-1$

Let $j_1=\dots=j_4=j\ge\frac12$. Construct the states $A$, $B$, $C$ with $J=M=4j-1$ and find their overlaps.

**Solution.** Let $f_k$ be the product state in which momentum $k$ has projection $j-1$ and the other three have projection $j$. The four states $f_k$ span the subspace $M=4j-1$.

Lowering the top state of a pair $(ab)$ gives the symmetric combination for $J_{ab}=2j$. The state with $J_{ab}=2j-1$ is orthogonal to it, with its sign fixed by the convention:

$$|2j,2j-1\rangle=\frac{|j,j-1\rangle+|j-1,j\rangle}{\sqrt2},\qquad |2j-1,2j-1\rangle=\frac{|j,j-1\rangle-|j-1,j\rangle}{\sqrt2}.$$

On the right-hand sides the entries are the projections $m_a,m_b$. The second formula also couples two momenta $2j$ to $4j-1$, once $j$ is replaced by $2j$.

For the pairing $(ab)(cd)$ the possible values $(J_{ab},J_{cd})$ are $(2j-1,2j)$, $(2j,2j-1)$ and $(2j,2j)$. In this order the states are

$$\frac{f_b-f_a}{\sqrt2},\qquad\frac{f_d-f_c}{\sqrt2},\qquad\frac{f_c+f_d-f_a-f_b}{2}.$$

Setting $(ab)(cd)$ equal to $(12)(34)$, $(13)(24)$ and $(14)(23)$ gives $A$, $B$ and $C$. With $s=1/\sqrt2$, the scalar products form the matrices

$$X=\langle A|B\rangle=\begin{pmatrix}\frac12&-\frac12&s\\-\frac12&\frac12&s\\s&s&0\end{pmatrix},\quad Y=\langle B|C\rangle=\begin{pmatrix}\frac12&\frac12&s\\\frac12&\frac12&-s\\s&-s&0\end{pmatrix},\quad Z=\langle A|C\rangle=\begin{pmatrix}\frac12&-\frac12&s\\\frac12&-\frac12&-s\\s&s&0\end{pmatrix}.$$

Multiplication confirms $XY=Z$, the completeness relation of Problem 3. The matrices do not depend on $j$.

## Problem 6. The role of $2j_2$

Take four spins $\frac12$ with $J=1$, $J_{12}=0$, $J_{34}=1$, $J_{14}=1$, $J_{23}=0$. Verify the sum rule and find what happens if $2j_2$ is left out of the exponent.

**Solution.** Write $h(J_{12}J_{34};J_{13}J_{24})$ for the 9j symbol with all $j_i=\frac12$ and $J=1$. Dividing the entries of $X$ by the square root in the definition gives

$$h(01;01)=h(10;10)=\frac{1}{6},\qquad h(01;10)=-\frac{1}{6},\qquad h(01;11)=h(11;10)=\frac{1}{\sqrt{54}}.$$

The phase is $(-1)^{1+J_{24}+0-1}=(-1)^{J_{24}}$. The terms are:

- $(J_{13},J_{24})=(0,1)$: $\;-3\,h(01;01)\,h(01;10)=\frac{1}{12}$
- $(J_{13},J_{24})=(1,0)$: $\;+3\,h(01;10)\,h(10;10)=-\frac{1}{12}$
- $(J_{13},J_{24})=(1,1)$: $\;-9\,h(01;11)\,h(11;10)=-\frac{1}{6}$

Their sum is $-\frac{1}{6}$, which equals the required symbol $h(01;10)$. Leaving out $2j_2=1$ reverses every term and gives the wrong sign.

## Problem 7. 9j symbols of four p-electron orbital momenta

Four p electrons have orbital momenta $l_1=\dots=l_4=1$. The orbital momenta are labelled, and antisymmetrisation together with the spins is not imposed. Find the 9j symbols for total $L=3$, and check three of them by 6j symbols.

**Solution.** Problem 5 applies with $j=1$ and $4j-1=3$. The pair momenta are $(1,2)$, $(2,1)$ and $(2,2)$. Define

$$N(L_{12}L_{34};L_{13}L_{24})=\begin{Bmatrix}1&1&L_{12}\\1&1&L_{34}\\L_{13}&L_{24}&3\end{Bmatrix}=\frac{X_{L_{12}L_{34},\,L_{13}L_{24}}}{\sqrt{[L_{12}][L_{34}][L_{13}][L_{24}]}}.$$

With $[1]=3$ and $[2]=5$ this gives

$$N(12;12)=N(21;21)=\frac{1}{30},\qquad N(12;21)=N(21;12)=-\frac{1}{30},$$

$$N(12;22)=N(21;22)=N(22;12)=N(22;21)=\frac{1}{\sqrt{750}},\qquad N(22;22)=0.$$

The expansion of a 9j symbol in 6j symbols is

$$\begin{Bmatrix}a&b&c\\d&e&f\\g&h&i\end{Bmatrix}=\sum_x(-1)^{2x}[x]\begin{Bmatrix}a&b&c\\f&i&x\end{Bmatrix}\begin{Bmatrix}d&e&f\\b&x&h\end{Bmatrix}\begin{Bmatrix}g&h&i\\x&a&d\end{Bmatrix}.$$

For $N(12;12)$ and $N(12;22)$ the triangle conditions leave $x=2,3$. For $N(12;21)$ they leave $x=2$. The sums are

- $N(12;12)=0.033333$
- $N(12;21)=-0.033333$
- $N(12;22)=0.036515$

They agree with the fractions found from the overlaps.

## Problem 8. The sum rule for the p electrons

(a) Apply the sum rule to $L_{12}=1$, $L_{34}=2$, $L_{14}=2$, $L_{23}=1$, $L=3$. (b) Write the rule for all pair momenta with $L=3$ as one matrix equation, and close the cycle of pairings.

**Solution.** (a) Because all $l_i=1$, each of the three 9j symbols in the rule is a value of $N$. The rule reads

$$\sum_{L_{13},L_{24}}(-1)^{2+L_{24}+1-2}[L_{13}][L_{24}]\,N(12;L_{13}L_{24})\,N(L_{13}L_{24};21)=N(12;21).$$

The terms are:

- $(L_{13},L_{24})=(1,2)$: $\;-15\,N(12;12)\,N(12;21)=\frac{1}{60}$
- $(L_{13},L_{24})=(2,1)$: $\;+15\,N(12;21)\,N(21;21)=-\frac{1}{60}$
- $(L_{13},L_{24})=(2,2)$: $\;-25\,N(12;22)\,N(22;21)=-\frac{1}{30}$

The first two cancel, and the sum is

$$-\frac{1}{30}=N(12;21),$$

as required. Without the phase factor the first and third terms change sign, and the sum vanishes.

(b) Multiply the rule by $\sqrt{[L_{12}][L_{34}][L_{14}][L_{23}]}$. Every 9j symbol then becomes an entry of $X$. Let $D$ be the diagonal matrix whose entries are $(-1)$ to the power of the second pair momentum:

$$D=\begin{pmatrix}1&0&0\\0&-1&0\\0&0&1\end{pmatrix}.$$

Since $2l_2=2$ is even, the phase is the product of the three entries of $D$ that belong to $L_{34}$, $L_{24}$ and $L_{23}$. All nine cases of the rule are therefore contained in

$$D\,X\,D\,X\,D=X .$$

The matrix $X$ is symmetric and orthogonal, so $X^2=1$. Multiplying from the right by $X$ gives, for $T=DX$,

$$T=\begin{pmatrix}\frac12&-\frac12&s\\\frac12&-\frac12&-s\\s&s&0\end{pmatrix},\qquad T^3=1 .$$

One factor $T$ represents the relabelling $2\to3\to4\to2$, which carries $(12)(34)$ to $(13)(24)$, then to $(14)(23)$, and then back to $(12)(34)$. For the four p-electron orbital momenta with $L=3$, the composition sum rule is thus the statement that three successive recouplings restore the initial state.